# Ionization energy from a Kohn-Sham orbital energy at half occupation

For a free water molecule in the local density approximation (LDA), the energy of the highest occupied orbital is $-7.14$ eV. Removing an electron from that orbital and letting the others readjust costs $13.08$ eV in the same approximation. If the orbital is instead given half an electron, its energy becomes $-13.05$ eV. One calculation on a state that no isolated molecule occupies thus reproduces a difference of two total energies to $0.03$ eV in the basis used below ($0.05$ eV in a larger one), while the orbital energy of the real neutral state misses it by $5.9$ eV.

## What is being compared

Choose one spin orbital $\varphi$, here of spin down, and give it occupation $n$ with $0\le n\le1$. All other occupations $n_j$ are 0 or 1 and stay fixed, as do the nuclei and the basis set. For real orthonormal orbitals, the energy functional is

$$
F=\sum_j n_j\langle\varphi_j|\hat t+v|\varphi_j\rangle+\frac12\iint\frac{\rho(\mathbf r)\rho(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d\mathbf r\,d\mathbf r'+E_{xc}[\rho_\uparrow,\rho_\downarrow]+V_{nn}.
$$

The sum includes $\varphi$ with $n_j=n$. Here $\hat t$ is the kinetic operator, $v$ the attraction of the nuclei, $V_{nn}$ their mutual repulsion, and $\rho=\sum_j n_j\varphi_j^2$, summed over both spins. The formulas are in atomic units.

Making $F$ stationary at fixed occupations gives

$$
\hat h\varphi_j=\varepsilon_j\varphi_j,\qquad \hat h=\hat t+v+v_H+v_{xc},
$$

with $v_H$ the Hartree potential and $v_{xc}$ the exchange-correlation potential of the spin concerned. The stationary value is $E(n)$, and the energy of the chosen orbital is $\varepsilon(n)$. The ionization energy of the functional, and the error of the half-occupation estimate relative to it, are

$$
I=E(0)-E(1),\qquad R=-\varepsilon(\tfrac12)-I .
$$

The claim is that the quadratic term of $E(n)$ contributes nothing to $R$. That term remains in the total energy; it drops out of the comparison between $I$ and $-\varepsilon(\tfrac12)$. Moreover, $I$ belongs to the chosen functional, so a small $R$ says nothing about how close either number is to the ionization energy of the real molecule.

## First derivation: follow the orbital energy

Differentiate $E(n)$. The occupation appears explicitly, and the orbitals also change with it. Varying an orbital inside $F$ brings in the full operator $\hat h$, because the derivatives of the Hartree and exchange-correlation energies with respect to density are $v_H$ and $v_{xc}$. Hence

$$
\frac{dE}{dn}=\langle\varphi|\hat h|\varphi\rangle+\sum_j n_j\left(\left\langle\frac{d\varphi_j}{dn}\middle|\hat h\middle|\varphi_j\right\rangle+\left\langle\varphi_j\middle|\hat h\middle|\frac{d\varphi_j}{dn}\right\rangle\right).
$$

The orbital equations turn the sum into

$$
\sum_j n_j\varepsilon_j\frac{d}{dn}\langle\varphi_j|\varphi_j\rangle=0,
$$

since every orbital stays normalized. What remains is Janak's theorem,

$$
\frac{dE}{dn}=\varepsilon(n).
$$

Relaxation does not affect the slope at a given $n$. It does affect how the slope changes with $n$. Integration gives

$$
I=-\int_0^1\varepsilon(n)\,dn .
$$

The ionization energy is therefore minus the mean orbital energy along the path, and half occupation samples the path at its midpoint.

Taylor's formula with integral remainder about $n=\tfrac12$ is

$$
\varepsilon(n)=\varepsilon(\tfrac12)+(n-\tfrac12)\varepsilon'(\tfrac12)+\int_{1/2}^{n}(n-s)\,\varepsilon''(s)\,ds .
$$

The linear term integrates to zero over $0\le n\le1$. Since $\varepsilon'=E''$, this is the cancellation of the quadratic term of $E$. For the last term, exchange the order of integration in each half:

$$
\int_{1/2}^1dn\int_{1/2}^n(n-s)\varepsilon''(s)\,ds=\int_{1/2}^1\frac{(1-s)^2}{2}\varepsilon''(s)\,ds,
$$

$$
\int_0^{1/2}dn\int_n^{1/2}(s-n)\varepsilon''(s)\,ds=\int_0^{1/2}\frac{s^2}{2}\varepsilon''(s)\,ds .
$$

In the second line, two minus signs, one from reversing the limits and one from $n-s$, have cancelled. Therefore

$$
R=\int_0^1\varepsilon\,dn-\varepsilon(\tfrac12)=\int_0^1K(n)\varepsilon''(n)\,dn,\qquad K(n)=\tfrac12[\min(n,1-n)]^2 .
$$

The weight satisfies $\int_0^1K\,dn=2\int_0^{1/2}(s^2/2)\,ds=\tfrac1{24}$, so $R$ is one twenty-fourth of a weighted mean of $\varepsilon''=E'''$. If the Taylor series converges over the interval, integrating its even terms gives

$$
R=\frac{E'''(\frac12)}{24}+\frac{E^{(5)}(\frac12)}{1920}+\cdots .
$$

The first coefficient is $\frac1{2!}\int_{-1/2}^{1/2}t^2dt=\frac1{24}$ and the second is $\frac1{4!}\int_{-1/2}^{1/2}t^4dt=\frac1{1920}$.

The average of the two end energies also removes the quadratic term. Its expansion is $\varepsilon(\tfrac12)+\varepsilon''(\tfrac12)/8+\cdots$, so the error of the corresponding estimate of $I$ is

$$
-\frac{\varepsilon(0)+\varepsilon(1)}2-I=-\left(\frac18-\frac1{24}\right)\varepsilon''(\tfrac12)+\cdots=-\frac{\varepsilon''(\frac12)}{12}+\cdots .
$$

At leading order this is $-2$ times the midpoint error. The neutral orbital energy alone keeps the linear term: $-\varepsilon(1)-I=-E''(\tfrac12)/2$ plus higher derivatives.

## Second derivation: relax outward from the half-occupied state

The same result follows from one stationary state, without integrating along a path. Put $\delta=n-\tfrac12$. The neutral molecule has $\delta=+\tfrac12$ and the cation $\delta=-\tfrac12$, so they lie symmetrically about the reference.

Describe a change of orbitals by a rotation $\varphi_j\to\sum_i\varphi_i(e^{\kappa})_{ij}$ with $\kappa_{ji}=-\kappa_{ij}$, which preserves orthonormality. To first order in $\kappa$,

$$
\delta F=2\sum_j n_j\sum_i\kappa_{ij}h_{ij}=2\sum_{i<j}(n_j-n_i)\kappa_{ij}h_{ij}.
$$

The antisymmetry of $\kappa$ produced the difference of occupations. The expression vanishes at the half-occupied state because its orbitals diagonalize $\hat h$. Rotations between equally occupied orbitals leave the energy unchanged there and are omitted. With the other rotations collected in a vector $\kappa$, expand

$$
F=F_0+\varepsilon\delta+\tfrac12U_f\delta^2+\delta\,g\cdot\kappa+\tfrac12\kappa\cdot H\kappa+C(\delta,\kappa)+\cdots ,
$$

where $\varepsilon=\varepsilon(\tfrac12)$ and $C$ collects all terms of total degree three. The coefficient of $\delta$ is $\langle\varphi|\hat h|\varphi\rangle$ because at $\kappa=0$ the density changes by $\delta p$, with $p=\varphi^2$.

The same change of density gives the frozen-orbital curvature

$$
U_f=J+X,\qquad J=\iint\frac{p(\mathbf r)p(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d\mathbf r\,d\mathbf r',
$$

where $X$ is the second derivative of $E_{xc}$ with respect to $n$ at fixed orbitals. The kinetic and nuclear terms are linear in $n$ and do not enter. $J$ is the repulsion of the orbital's charge with itself.

The vector $g$ comes from differentiating $2(n_j-n_i)h_{ij}$ with respect to $\delta$. Since $h_{ij}=0$ initially, its components are $2(n_j-n_i)\,\partial h_{ij}/\partial\delta$. The added charge changes the potential, and the off-diagonal elements of that change drive the relaxation.

Now make $F$ stationary in $\kappa$ at each $\delta$. Write $\kappa=\kappa_1\delta+\kappa_2\delta^2+\cdots$. The leading condition, for invertible $H$, is

$$
g+H\kappa_1=0,\qquad \kappa_1=-H^{-1}g .
$$

Insertion in the second-order terms gives

$$
\tfrac12U_f+g\cdot\kappa_1+\tfrac12\kappa_1\cdot H\kappa_1
=\tfrac12\left(U_f-g\cdot H^{-1}g\right)\equiv\tfrac12U .
$$

At third order the unknown $\kappa_2$ enters as $(g+H\kappa_1)\cdot\kappa_2$, which is zero. The coefficient is thus $C_3=C(1,\kappa_1)$. The two physical energies are

$$
E(1)=F_0+\frac{\varepsilon}{2}+\frac U8+\frac{C_3}8+\cdots,\qquad
E(0)=F_0-\frac{\varepsilon}{2}+\frac U8-\frac{C_3}8+\cdots .
$$

Both lie off the tangent at half occupation by the same quadratic amount $U/8$. Subtraction removes it:

$$
E(1)-E(0)=\varepsilon(\tfrac12)+\frac{C_3}{4}+\cdots,\qquad R=\frac{C_3}{4}+\cdots .
$$

Because $E'''(\tfrac12)=6C_3$, this is again $E'''(\tfrac12)/24$. The second-order energy gained by the linear response $\kappa_1$ lies entirely in the cancelled term; the same response affects $R$ only through the cubic coefficient $C_3$ and higher terms. Frozen orbitals are not required for the method to work.

## Relaxation and curvature in the two holes

The molecule has O–H lengths of $0.96$ Å and an angle of $104.5^\circ$. The functional is spin-polarized LDA with Slater exchange and VWN correlation, in the def2-TZVP basis. The lone pair is the highest occupied orbital. The oxygen 1s orbital is a harder case: its self-repulsion, its exchange-correlation energy and the relaxation around its hole are all much larger.

For the lone pair at half occupation, $J=20.86$ eV and $X=-2.87$ eV, so $U_f=17.99$ eV. The relaxed curvature is $U=12.07$ eV. For 1s the values are $J=129.4$ eV, $X=-33.4$ eV, $U_f=96.0$ eV and $U=56.1$ eV. The quadratic displacements $U/8$ of both end points are then $1.5$ eV and $7.0$ eV, about fifty times and four times the $0.03$ eV and $1.6$ eV that survive in $R$.

When $H$ is positive definite in the directions driven by $g$, $g\cdot H^{-1}g>0$ and relaxation must lower the curvature. Geometrically, the relaxed curve then lies below the frozen curve and touches it at the reference. A core hole does not come with this guarantee. Rotate two orbitals by a small angle $\theta$ while holding $\hat h$ fixed. Their contribution to the energy changes by

$$
\theta^2(n_i-n_j)(\varepsilon_j-\varepsilon_i).
$$

For $i$ the half-filled 1s orbital and $j$ a filled valence orbital of the same spin, this is negative. The general minimum argument therefore does not cover 1s, and the lowering of its curvature is a computed result.

The energy gained by relaxing the cation from the neutral orbitals is $2.76$ eV for the lone pair and $19.56$ eV for 1s. The frozen and relaxed curves from the neutral state share value and slope at $n=1$, so to second order they differ by half their curvature difference at $n=0$. With the curvatures at half occupation as estimates, this gives $(17.99-12.07)/2=2.96$ eV and $(96.0-56.1)/2=20.0$ eV. These estimates are close to the computed energies, which is consistent with a hole relaxation that is mainly quadratic in the charge removed.

In Hartree-Fock theory the corresponding limit is different. Exchange cancels the self-repulsion, $X=-J$, and the energy with frozen orbitals is linear in $n$. Then $U_f=0$, and the frozen ionization energy equals $-\varepsilon(1)$, which is Koopmans' theorem. The remaining curvature is $-g\cdot H^{-1}g$, and the midpoint cancels this relaxation contribution too. In the LDA example, by contrast, $-\varepsilon(1)$ falls below $I$ because the self-repulsion left in $U_f$ outweighs the relaxation.

## The size and origin of the remaining error

The numbers for the four estimates, all at fixed geometry and in the same functional and basis, are:

| Quantity (eV) | Lone pair | O 1s |
|---|---:|---:|
| $I$ | 13.078 | 535.157 |
| $-\varepsilon(1)$ | 7.140 | 506.136 |
| $-\varepsilon(\tfrac12)$ | 13.046 | 536.769 |
| $-\varepsilon(0)$ | 19.131 | 555.497 |
| $-[\varepsilon(0)+\varepsilon(1)]/2-I$ | 0.058 | −4.340 |

The third decimal serves the comparison of nearly equal numbers within one model; it is not a claim about the real molecule. A finer integration grid leaves these digits unchanged, but the basis does not. In the uncontracted def2-TZVPD basis the lone-pair values become $I=13.17$ eV, $-\varepsilon(1)=7.39$ eV and $-\varepsilon(\tfrac12)=13.12$ eV, and $R$ changes from $-0.031$ to $-0.054$ eV. Ratios formed with the lone-pair $|R|$ therefore belong to def2-TZVP.

Janak's theorem was tested in two ways. A central difference of total energies with occupation step $0.04$ gives slopes of $-13.046$ eV and $-536.760$ eV at half occupation, against orbital energies of $-13.046$ eV and $-536.769$ eV. The difference in the second pair is the expected truncation error, $(0.04)^2E'''/6\approx0.008$ eV. A five-point Gauss integral of $-\varepsilon(n)$ gives $13.078$ eV and $535.159$ eV, in agreement with $I$.

For the lone pair, $R=-0.031$ eV and the leading term $E'''(\tfrac12)/24$ is $-0.034$ eV. The end-average error is $-1.8$ times $R$, close to the predicted $-2$. For 1s, $R=1.61$ eV while the leading term is $1.30$ eV, and the ratio for the end average is $-2.7$. Higher derivatives matter there.

To find where $R$ comes from, keep the orbitals of the half-occupied state and let only $n$ change. The Hartree energy is then quadratic in $n$ and gives nothing. The frozen remainder comes from exchange and correlation: $+0.055$ eV for the lone pair and $+1.87$ eV for 1s. Its sign can be derived for Slater exchange. Write the spin-down density as $\rho_\downarrow=q+np$, with $q$ the density of the other spin-down orbitals. Then

$$
E_x=-A\int(q+np)^{4/3}d\mathbf r,\qquad
\frac{d^3E_x}{dn^3}=\frac{8A}{27}\int\frac{p^3}{(q+np)^{5/3}}\,d\mathbf r>0,
$$

with $A>0$. The frozen exchange part of $R$ is therefore positive.

The same formula warns against stopping at the leading term of the series when $q$ is small where $p$ is large. In the limit $q=0$, $E_x=-Bn^{4/3}$ with $B=A\int p^{4/3}d\mathbf r$, and the orbital energy contains $-\frac43Bn^{1/3}$. The remainder is

$$
R_x=-B+\tfrac43B(\tfrac12)^{1/3}=0.058B,
$$

while the leading term is $\frac1{24}\cdot\frac{8B}{27}\cdot2^{5/3}=0.039B$. The leading term gives only two thirds of the remainder, although the integral formula with $K$ remains finite. That the leading term falls short for 1s is consistent with this mechanism, but its share there was not isolated from correlation and relaxation.

The rest of $R$ comes from relaxation. Let $\Lambda(n)$ be the energy gained by relaxing from the half-state orbitals at occupation $n$. Since $E=E_{\text{frozen}}-\Lambda$, the relaxation part of $R$ is $\Lambda(0)-\Lambda(1)$. It equals $-0.087$ eV for the lone pair and $-0.25$ eV for 1s, so in both cases the neutral end gains slightly more than the cation end. For the lone pair, the small total error is partly a cancellation between this term and the exchange-correlation term.

## Water in an exposure tool

A free molecule is a fair model for residual water vapour in the vacuum of a tool working at $13.5$ nm. The photon energy is $91.84$ eV, enough to remove the lone-pair electron but not the 1s electron. The half-occupation estimate gives a photoelectron of $91.84-13.05=78.79$ eV, and the total-energy difference $I$ gives $78.76$ eV. The bond length and angle used are rough typical values. The functional is the larger concern: a CCSD(T) calculation at the same geometry and in the same basis gives an ionization energy of $12.49$ eV, so the LDA value of $I$ is $0.59$ eV higher, about nineteen times $|R|$ in this basis. CCSD(T) itself leaves out higher excitations and has its own basis error. Diffuse functions together with a finer integration grid raise $-\varepsilon(\tfrac12)$ by $0.06$ eV. Relaxing the cation along the symmetric stretch alone, in MP2, releases $0.09$ eV; bending and zero-point motion are left out.

Inside a resist film the assumption of an isolated molecule fails. A charge $e$ in a spherical cavity of radius $a$, surrounded by a medium of relative permittivity $\epsilon_r$, is stabilized by the Born energy $(1-1/\epsilon_r)e^2/(8\pi\epsilon_0a)$ in SI units. With a rough optical permittivity of $2.25$, a round radius of $0.3$ nm gives $1.33$ eV and a tighter cavity of $0.2$ nm gives $2.0$ eV. In this model the ionization energy falls by the Born energy, so the size of the shift depends on the radius chosen. For either radius it exceeds both $|R|$ and the LDA error found above for the lone pair. For the 1s hole there are two further sources of error: relativity is left out, and the core functions of the basis are contracted for the neutral atom, which restricts relaxation around the hole. Going to the uncontracted def2-TZVPD basis lowers $I$ by $0.73$ eV and $-\varepsilon(0)$ by $1.5$ eV, and a scalar relativistic Hamiltonian then raises $I$ by $0.37$ eV; $R$ stays between $1.58$ and $1.61$ eV. The 1s energies in the table, and the differences between them, therefore belong to this nonrelativistic model and basis.

## What each derivation assumes

The first derivation needs a continuous family of stationary states from $n=0$ to $n=1$, with the same orbital followed throughout. In return it gives $I$ as an integral and an exact remainder, provided $\varepsilon$ is smooth enough for the integrations used. It does not require the stationary state to be a minimum, and it does not need a convergent Taylor series. If the self-consistent solution jumps to another branch on the way, $E(n)$ can be discontinuous and the integral no longer connects the two end states.

The second derivation works from a single state. It needs an invertible $H$ there, and an expansion that still holds half an electron away on either side. It yields the leading error rather than an exact remainder, but it shows what the curvature contains: self-repulsion, exchange-correlation and linear relaxation. The 1s hole shows the difference in practice. The integral of $\varepsilon$ reproduces its ionization energy to $0.002$ eV, while the leading error term accounts for about four fifths of $R$.

Both derivations rest on stationarity at half occupation. If the half-occupied calculation is not converged, its orbital energy need not be the slope of $E(n)$, and the estimate carries a convergence error in addition to $R$. The computed values are collected in the numerical output below.

## Numbers as computed

```
O-H length 0.96 angstrom, angle 104.5 degree
Neutral LDA total energy: -75.90089 hartree
[lone pair] delta-SCF ionization energy I: 13.078 eV
[lone pair] -eps(1): 7.140 eV
[lone pair] -eps(1/2): 13.046 eV
[lone pair] -eps(0): 19.131 eV
[lone pair] end average minus I: 0.058 eV
[lone pair] five-point integral of -eps: 13.078 eV
[lone pair] numerical dE/dn at 1/2: -13.046 eV
[lone pair] remainder R = -eps(1/2) - I: -0.031 eV
[lone pair] leading term E'''(1/2)/24: -0.034 eV
[lone pair] R, frozen xc part: 0.055 eV
[lone pair] R, relaxation part: -0.087 eV
[lone pair] relaxed curvature at 1/2: 12.070 eV
[lone pair] frozen curvature at 1/2: 17.991 eV
[lone pair] self-repulsion J: 20.855 eV
[lone pair] xc part of frozen curvature: -2.865 eV
[lone pair] I with neutral orbitals frozen: 15.835 eV
[lone pair] hole relaxation energy: 2.758 eV
[O 1s] delta-SCF ionization energy I: 535.157 eV
[O 1s] -eps(1): 506.136 eV
[O 1s] -eps(1/2): 536.769 eV
[O 1s] -eps(0): 555.497 eV
[O 1s] end average minus I: -4.340 eV
[O 1s] five-point integral of -eps: 535.159 eV
[O 1s] numerical dE/dn at 1/2: -536.760 eV
[O 1s] remainder R = -eps(1/2) - I: 1.612 eV
[O 1s] leading term E'''(1/2)/24: 1.297 eV
[O 1s] R, frozen xc part: 1.865 eV
[O 1s] R, relaxation part: -0.252 eV
[O 1s] relaxed curvature at 1/2: 56.069 eV
[O 1s] frozen curvature at 1/2: 96.027 eV
[O 1s] self-repulsion J: 129.425 eV
[O 1s] xc part of frozen curvature: -33.397 eV
[O 1s] I with neutral orbitals frozen: 554.721 eV
[O 1s] hole relaxation energy: 19.564 eV
Photon energy at 13.5 nm: 91.84 eV
Photoelectron energy from -eps(1/2): 78.79 eV
Photoelectron energy from I: 78.76 eV
CCSD(T) vertical ionization energy, same basis: 12.487 eV
LDA delta-SCF minus CCSD(T): 0.591 eV
LDA -eps(1/2) minus CCSD(T): 0.559 eV
Diffuse basis and finer grid, change of -eps(1/2): 0.064 eV
Cation O-H length at MP2 minimum: 1.006 angstrom
Cation stretch relaxation energy: 0.091 eV
Born inputs: permittivity 2.25, radius 0.3 nm
Born polarization energy inside a film: 1.33 eV
```
